# Scattering-In and Mobility for a Weakly Anisotropic Two-Dimensional Elastic Rate: a program that tests the result

```python
"""Result under test: for a 2D elastic scattering rate per unit angle
    w(theta) = (1 + a cos(theta)) / (2 pi tau_out),
the mobility without scattering-in, mu_out, and the full linear Boltzmann
mobility, mu, obey  mu_out / mu = 1 - a/2.
theta: angle between initial and final wavevector; a: anisotropy;
tau_out: mean time between collisions; tau_tr: momentum relaxation time.
Example: silicon (100) inversion layer at 4.2 K, rough round parameters.
SI units inside the program unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

e, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k

# ---------- chosen inputs ----------
density = 2.0e16            # m^-2
mass = 0.19 * m0            # in-plane mass
degeneracy = 4              # two spins, two valleys
temperature = 4.2           # K
tau_out = 0.5e-12           # s
a_example = 0.6
field = 10.0                # V/m
kT = kB * temperature

k_fermi = np.sqrt(4 * np.pi * density / degeneracy)
E_fermi = (hbar * k_fermi) ** 2 / (2 * mass)
v_fermi = hbar * k_fermi / mass

# Fermi wavevector checked by counting the states of a periodic square
side = 3.0e-6
radius = k_fermi * side / (2 * np.pi)
i = np.arange(-int(radius) - 2, int(radius) + 3)
count = np.count_nonzero(i[:, None] ** 2 + i[None, :] ** 2 <= radius ** 2)
counted_density = degeneracy * count / side ** 2
assert abs(counted_density / density - 1) < 0.01   # finite-square edge error

# Pauli factors cancel for symmetric elastic rates
f, fp = sp.symbols("f fp")
assert sp.expand(fp * (1 - f) - f * (1 - fp) - (fp - f)) == 0


# ---------- Boltzmann equation on a wavevector grid ----------
def grid_mobility(a, keep_in, second_harmonic=0.0):
    """Mobility from the current of the numerically solved distribution."""
    n_angle = 24
    phi = 2 * np.pi * np.arange(n_angle) / n_angle
    diff = phi[:, None] - phi[None, :]
    w = 1 + a * np.cos(diff) + second_harmonic * np.cos(2 * diff)
    w = w / (n_angle * tau_out)
    collision = -np.diag(w.sum(axis=1))
    if keep_in:
        collision = collision + w
    k = np.linspace(0.5, 1.5, 2001) * k_fermi
    kx = np.cos(phi)[:, None] * k[None, :]
    ky = np.sin(phi)[:, None] * k[None, :]

    def f0(qx, qy):
        energy = hbar ** 2 * (qx ** 2 + qy ** 2) / (2 * mass)
        return expit((E_fermi - energy) / kT)

    dk = 1e-4 * k_fermi
    slope = (f0(kx + dk, ky) - f0(kx - dk, ky)) / (2 * dk)
    drive = -e * field / hbar * slope
    g = np.linalg.pinv(collision, rcond=1e-10) @ drive
    cell = k[None, :] * (k[1] - k[0]) * 2 * np.pi / n_angle
    flux = degeneracy / (4 * np.pi ** 2) * np.sum(hbar * kx / mass * g * cell)
    return -flux / (density * field)


scan = []
for a in (-1.0, -0.5, 0.0, 0.6, 1.0):
    ratio = grid_mobility(a, False) / grid_mobility(a, True)
    assert abs(ratio - (1 - a / 2)) < 1e-6
    scan.append((a, ratio))

tau_tr = tau_out / (1 - a_example / 2)
mu_out = e * tau_out / mass
mu_full = e * tau_tr / mass
mu_grid_out = grid_mobility(a_example, False)
mu_grid_full = grid_mobility(a_example, True)
# tolerance: finite-difference slope and finite wavevector grid
assert abs(mu_grid_out / mu_out - 1) < 1e-3
assert abs(mu_grid_full / mu_full - 1) < 1e-3
mu_second = grid_mobility(a_example, True, 0.3)
assert abs(mu_second / mu_grid_full - 1) < 1e-6

# ---------- random flights: memory of the first direction ----------
rng = np.random.default_rng(7)
n_walkers, n_flights = 1_000_000, 8


def draw_angles(a, number):
    """Scattering angles distributed as 1 + a cos(theta), by rejection."""
    trial = rng.uniform(-np.pi, np.pi, 3 * number)
    height = rng.uniform(0, 1 + abs(a), 3 * number)
    kept = trial[height < 1 + a * np.cos(trial)]
    assert kept.size >= number
    return kept[:number]


direction = np.zeros(n_walkers)
forward_time = 0.0
for flight in range(n_flights):
    times = rng.exponential(1.0, n_walkers)
    forward_time += np.mean(times * np.cos(direction))
    direction += draw_angles(a_example, n_walkers)
    if flight == 0:
        kept_fraction = np.mean(np.cos(direction))
# tolerances: several standard errors of a million walkers
assert abs(kept_fraction - a_example / 2) < 0.005
assert abs(forward_time - tau_tr / tau_out) < 0.02


# ---------- thermal smearing when tau_out and a both grow as E ----------
def thermal_average(time_of_x):
    """Integral of x * time(x) * (-df0/dx), with x = E / E_fermi."""
    t = kT / E_fermi

    def integrand(x):
        occ = expit((1 - x) / t)
        return x * time_of_x(x) * occ * (1 - occ) / t
    return quad(integrand, 0, 2, points=[1 - 5 * t, 1, 1 + 5 * t],
                limit=200)[0]


smeared_out = thermal_average(lambda x: x)
smeared_full = thermal_average(
    lambda x: x / (1 - min(a_example * x, 1.0) / 2))
smeared_ratio = smeared_out / smeared_full
smear_change = smeared_full * (1 - a_example / 2) - 1

# ---------- triangular well: subband gaps and layer width ----------
# The uniform mean field overstates the gaps: a self-consistent Hartree well
# with 1e11 cm^-2 depletion charge gives about 17 and 18 meV.
well_field = e * density / 2 / (11.7 * const.epsilon_0)   # V/m, mean field


def well_levels(mass_z):
    """Two lowest levels (J) and effective width 1 / integral(psi^4)."""
    z = np.linspace(0, 30e-9, 2002)[1:-1]
    dz = z[1] - z[0]
    hop = hbar ** 2 / (2 * mass_z * dz ** 2)
    # energies in eV keep the matrix well scaled
    levels, psi = eigh_tridiagonal((2 * hop + e * well_field * z) / e,
                                   np.full(z.size - 1, -hop / e),
                                   select="i", select_range=(0, 1))
    ground = psi[:, 0] / np.sqrt(dz)
    return levels * e, 1 / (np.sum(ground ** 4) * dz)


levels_heavy, width = well_levels(0.916 * m0)
levels_light, _ = well_levels(0.19 * m0)
gap_same = levels_heavy[1] - levels_heavy[0]
gap_other = levels_light[0] - levels_heavy[0]
assert min(gap_same, gap_other) > E_fermi + 10 * kT

# ---------- acoustic phonons: golden rule with classical strain ----------
deformation = 12 * e        # J, rough
mass_density = 2330.0       # kg/m^3, rough
sound = 9000.0              # m/s, rough
states = density / (degeneracy * E_fermi)   # per spin and valley


def phonon_rate(T):
    strain_term = deformation ** 2 * kB * T / (mass_density * sound ** 2)
    return 2 * np.pi / hbar * strain_term / width * states


# Pauli blocking keeps the true event rate below the classical estimate
for x in (0.3, 1.0, 3.0, 8.0):              # phonon energy / kT
    n_ph = 1 / np.expm1(x)
    up = quad(lambda s: expit(-s) * expit(s + x), -50, 50, limit=200)[0]
    down = quad(lambda s: expit(-s) * expit(s - x), -50, 50, limit=200)[0]
    blocked = (n_ph * up + (n_ph + 1) * down) / (2 / x)
    assert blocked < 1
rate_out, rate_tr = 1 / tau_out, 1 / tau_tr
rate_cold, rate_warm = phonon_rate(temperature), phonon_rate(300.0)
phonon_loss = rate_cold / (rate_cold + rate_tr)
ratio_phonon = (rate_tr + rate_cold) / (rate_out + rate_cold)

# ---------- nonparabolic band: E (1 + alpha E) = hbar^2 k^2 / 2m ----------
alpha = 0.5 / e             # 1/J, rough


def band(k):
    gamma = (hbar * k) ** 2 / (2 * mass)
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


step = 1e-3 * k_fermi
speed = (band(k_fermi + step) - band(k_fermi - step)) / (2 * step * hbar)
mass_rise = hbar * k_fermi / speed / mass - 1
assert abs(mass_rise - 2 * alpha * band(k_fermi)) < 1e-5

free_path = v_fermi * tau_tr
meV = 1e-3 * e

print("INPUTS (rough, silicon inversion layer)")
print(f"sheet density = {density * 1e-4:.2e} cm^-2")
print(f"in-plane mass = {mass / m0:.2f} m0")
print(f"spin-valley degeneracy = {degeneracy}")
print(f"temperature = {temperature:.1f} K")
print(f"tau_out = {tau_out * 1e12:.3f} ps")
print(f"anisotropy a = {a_example:.2f}")
print(f"field along channel = {field / 100:.2f} V/cm")
print("RESULTS")
print(f"Fermi wavevector = {k_fermi * 1e-9:.4f} nm^-1")
print(f"Fermi energy = {E_fermi / meV:.2f} meV")
print(f"thermal energy kT = {kT / meV:.3f} meV")
print(f"Fermi velocity = {v_fermi * 100:.3e} cm/s")
print(f"tau_tr = {tau_tr * 1e12:.4f} ps")
print(f"mobility, no scattering-in = {mu_out * 1e4:.0f} cm2/Vs")
print(f"mobility, full = {mu_full * 1e4:.0f} cm2/Vs")
print(f"grid mobility, no scattering-in = {mu_grid_out * 1e4:.0f} cm2/Vs")
print(f"grid mobility, full = {mu_grid_full * 1e4:.0f} cm2/Vs")
print(f"grid, full, with 0.3 cos(2 theta) = {mu_second * 1e4:.0f} cm2/Vs")
print(f"error of the neglect = {100 * (mu_out / mu_full - 1):.1f} %")
print(f"mean free path v_F tau_tr = {free_path * 1e9:.1f} nm")
for a, ratio in scan:
    print(f"grid ratio mu_out/mu at a = {a:+.1f}: {ratio:.4f}")
print(f"random flights: kept forward fraction = {kept_fraction:.3f}")
print(f"random flights: tau_tr/tau_out = {forward_time:.3f}")
print("NEGLECTED EFFECTS")
print(f"smearing: change of full mobility = {100 * smear_change:.2f} %")
print(f"smearing: ratio mu_out/mu = {smeared_ratio:.4f}")
print(f"mean well field = {well_field * 1e-8:.3f} MV/cm")
print(f"effective layer width = {width * 1e9:.2f} nm")
print(f"uniform-field gap (overestimate), same valleys = {gap_same / meV:.1f} meV")
print(f"uniform-field gap (overestimate), other valleys = {gap_other / meV:.1f} meV")
print(f"deformation potential = {deformation / e:.0f} eV")
print(f"crystal density = {mass_density / 1000:.2f} g/cm^3")
print(f"sound speed = {sound * 100:.1e} cm/s")
print(f"elastic transport rate = {rate_tr:.2e} 1/s")
print(f"phonon rate, upper estimate, 4.2 K = {rate_cold:.2e} 1/s")
print(f"phonon loss of mobility, at most = {100 * phonon_loss:.1f} %")
print(f"ratio mu_out/mu with those phonons = {ratio_phonon:.4f}")
print(f"phonon rate, same formula, 300 K = {rate_warm:.2e} 1/s")
print(f"nonparabolicity alpha = {alpha * e:.2f} 1/eV")
print(f"nonparabolic rise of mass, in-plane energy only = {100 * mass_rise:.2f} %")
print(f"1/(k_F l) = {1 / (k_fermi * free_path):.4f}")
print(f"level broadening hbar/tau_out = {hbar / tau_out / meV:.2f} meV")
print(f"drift/Fermi velocity = {mu_full * field / v_fermi:.2e}")
print("PASS")
```

It prints:

```
INPUTS (rough, silicon inversion layer)
sheet density = 2.00e+12 cm^-2
in-plane mass = 0.19 m0
spin-valley degeneracy = 4
temperature = 4.2 K
tau_out = 0.500 ps
anisotropy a = 0.60
field along channel = 0.10 V/cm
RESULTS
Fermi wavevector = 0.2507 nm^-1
Fermi energy = 12.60 meV
thermal energy kT = 0.362 meV
Fermi velocity = 1.527e+07 cm/s
tau_tr = 0.7143 ps
mobility, no scattering-in = 4628 cm2/Vs
mobility, full = 6612 cm2/Vs
grid mobility, no scattering-in = 4628 cm2/Vs
grid mobility, full = 6612 cm2/Vs
grid, full, with 0.3 cos(2 theta) = 6612 cm2/Vs
error of the neglect = -30.0 %
mean free path v_F tau_tr = 109.1 nm
grid ratio mu_out/mu at a = -1.0: 1.5000
grid ratio mu_out/mu at a = -0.5: 1.2500
grid ratio mu_out/mu at a = +0.0: 1.0000
grid ratio mu_out/mu at a = +0.6: 0.7000
grid ratio mu_out/mu at a = +1.0: 0.5000
random flights: kept forward fraction = 0.300
random flights: tau_tr/tau_out = 1.423
NEGLECTED EFFECTS
smearing: change of full mobility = 0.56 %
smearing: ratio mu_out/mu = 0.6980
mean well field = 0.155 MV/cm
effective layer width = 3.33 nm
uniform-field gap (overestimate), same valleys = 37.6 meV
uniform-field gap (overestimate), other valleys = 34.7 meV
deformation potential = 12 eV
crystal density = 2.33 g/cm^3
sound speed = 9.0e+05 cm/s
elastic transport rate = 1.40e+12 1/s
phonon rate, upper estimate, 4.2 K = 5.03e+10 1/s
phonon loss of mobility, at most = 3.5 %
ratio mu_out/mu with those phonons = 0.7074
phonon rate, same formula, 300 K = 3.59e+12 1/s
nonparabolicity alpha = 0.50 1/eV
nonparabolic rise of mass, in-plane energy only = 1.25 %
1/(k_F l) = 0.0366
level broadening hbar/tau_out = 1.32 meV
drift/Fermi velocity = 4.33e-05
PASS
```
